# Why an annular detector makes dark-field imaging of atom columns nearly incoherent: a numerical check

```python
"""
Result under test: an annular detector suppresses interference between two
atom columns a distance d apart. With k = angle / wavelength and scattering
intensity g(k), the cross term is multiplied by
    gamma = S(d)/S(0),  S(d) = integral over detector of g exp(-2 pi i k.d).
For a wide annulus gamma is set by the inner edge k1 and decays as d**(-3/2).
Symbols: a = screening length, mu = 1/(2 pi a), g = 1/(k^2 + mu^2)^2,
u = rms thermal displacement per axis, c = atom period along a column,
h = height offset of the two columns. Lengths in nm, k in 1/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2, fftfreq
from scipy.integrate import simpson, quad
from scipy.special import j0, j1, k0, k1 as bessel_k1

# ---------- inputs: silicon [110], rough material values ----------
voltage_kv = 200.0
Z = 14
lattice = 0.543
u = 0.0075
probe_mrad, inner_mrad, outer_mrad = 12.0, 75.0, 180.0
n_atoms = 10

d = lattice / 4
c = lattice / np.sqrt(2)
h = c / 2
kinetic = voltage_kv * 1e3 * const.e
rest = const.m_e * const.c**2
wavelength = const.h * const.c / np.sqrt(kinetic * (kinetic + 2 * rest)) * 1e9
lorentz = 1 + kinetic / rest
beta = np.sqrt(1 - 1 / lorentz**2)
bohr = const.physical_constants["Bohr radius"][0] * 1e9
a = 0.8853 * bohr / Z**(1 / 3)
mu = 1 / (2 * np.pi * a)
k_probe, k_in, k_out = [
    t * 1e-3 / wavelength for t in (probe_mrad, inner_mrad, outer_mrad)]
x_in = 2 * np.pi * k_in * d


def g(k):
    return 1 / (k**2 + mu**2)**2


def g_slope(k):
    return -4 * k / (k**2 + mu**2)**3


def S(sep, lo, hi, points=8001):
    k = np.linspace(lo, hi, points)
    return simpson(2 * np.pi * k * g(k) * j0(2 * np.pi * k * sep), x=k)


def gamma(sep, lo=k_in, hi=k_out):
    return S(sep, lo, hi) / S(0.0, lo, hi)


def envelope(sep, lo=k_in, hi=k_out):
    x = 2 * np.pi * lo * sep
    return lo * g(lo) * np.sqrt(2 / (np.pi * x)) / (sep * S(0.0, lo, hi))


# ---------- projected potential: phase = strength * K0(r/a) ----------
strength = 2 * Z * const.fine_structure / beta
sigma = (2 * np.pi * lorentz * const.m_e * const.e * wavelength * 1e-9
         / const.h**2)
assert np.isclose(strength, sigma * 2 * Z * const.e
                  / (4 * np.pi * const.epsilon_0), rtol=1e-6)
transform = quad(lambda r: 2 * np.pi * r * k0(r / a)
                 * j0(2 * np.pi * k_in * r), 0, 25 * a, limit=400)[0]
assert np.isclose(transform, 1 / (2 * np.pi * (k_in**2 + mu**2)), rtol=1e-4)

# ---------- explicit two-wave intensities on a polar detector grid ----------
k_line = np.linspace(k_in, k_out, 1601)
angles = np.arange(512) * 2 * np.pi / 512
along = k_line[:, None] * np.cos(angles)[None, :]
two_waves = np.abs(np.exp(-1j * np.pi * along * d)
                   + np.exp(1j * np.pi * along * d))**2
ring_mean = two_waves.mean(axis=1)
assert abs(ring_mean[0] / 2 - 1 - j0(x_in)) < 1e-8


def direct_gamma(weight):
    total = simpson(k_line * weight * ring_mean, x=k_line)
    return total / (2 * simpson(k_line * weight, x=k_line)) - 1


uniform_formula = ((k_out * j1(2 * np.pi * k_out * d) - k_in * j1(x_in))
                   / (np.pi * d * (k_out**2 - k_in**2)))
assert abs(direct_gamma(np.ones_like(k_line)) - uniform_formula) < 1e-7
gamma_d = gamma(d)
assert abs(direct_gamma(g(k_line)) - gamma_d) < 1e-7


# ---------- edge formula and decay law ----------
def edge_term(k):
    x = 2 * np.pi * k * d
    return k * g(k) * j1(x) / d + k * g_slope(k) * j0(x) / (2 * np.pi * d**2)


gamma_edge = (edge_term(k_out) - edge_term(k_in)) / S(0.0, k_in, k_out)
env_d = envelope(d)
assert abs(gamma_edge - gamma_d) < 0.05 * env_d
peak_ratios = []
for low, high in ((0.10, 0.20), (0.40, 0.80)):
    seps = np.linspace(low, high, 500)
    scaled = [abs(gamma(s)) * (s / d)**1.5 / env_d for s in seps]
    peak_ratios.append(max(scaled))
# neglected outer edge and higher edge terms raise the peaks by about five percent
assert all(0.85 < r < 1.15 for r in peak_ratios)

# ---------- all-angle interference equals real-space overlap ----------
step = 0.001
gx = np.arange(-0.25, 0.39, step) + step / 2
gy = np.arange(-0.25, 0.25, step) + step / 2
X, Y = np.meshgrid(gx, gy, indexing="ij")
left = k0(np.hypot(X, Y) / a)
right = k0(np.hypot(X - d, Y) / a)
overlap = np.sum(left * right) / np.sum(left**2)
all_zero = S(0.0, 0.0, 1000.0, 80001)
all_angles = S(d, 0.0, 1000.0, 80001) / all_zero
overlap_formula = d / a * bessel_k1(d / a)
assert np.isclose(all_angles, overlap_formula, rtol=1e-3)
assert np.isclose(overlap, overlap_formula, rtol=1e-2)
hole_part = S(d, 0.0, k_in) / all_zero
annulus_part = S(d, k_in, k_out) / all_zero
annulus_fraction = S(0.0, k_in, k_out) / all_zero

# ---------- full wave calculation, columns removed in turn ----------
n_grid, pixel = 768, 0.005
freq = fftfreq(n_grid, pixel)
KX, KY = np.meshgrid(freq, freq, indexing="ij")
ksq = KX**2 + KY**2
phase_ft = strength / (2 * np.pi * (ksq + mu**2))


def shift(x0):
    return np.exp(-2j * np.pi * KX * x0)


phase_a = ifft2(phase_ft * shift(-d / 2)).real / pixel**2
phase_b = ifft2(phase_ft * shift(d / 2)).real / pixel**2
objects = [np.exp(1j * p) for p in (phase_a + phase_b, phase_a, phase_b)]
annulus = (ksq >= k_in**2) & (ksq <= k_out**2)
small_center, small_radius = 78.0, 2.0
small = (KX**2 + (KY - small_center * 1e-3 / wavelength)**2
         <= (small_radius * 1e-3 / wavelength)**2)


def signals(illumination):
    rows = []
    for obj in objects:
        pattern = np.abs(fft2(illumination * obj))**2
        rows.append([pattern[annulus].sum(), pattern[small].sum()])
    return np.array(rows)


plane = signals(np.ones((n_grid, n_grid)))[:, 0]
plane_cross = plane[0] / (plane[1] + plane[2]) - 1
# tolerance covers pixelated detector edges and multiple scattering
assert abs(plane_cross - gamma_d) < 0.002

aperture = ksq <= k_probe**2
positions = np.linspace(-d, d, 9)
scan = np.array([signals(ifft2(aperture * shift(p))) for p in positions])
cross = scan[:, 0, :] - scan[:, 1, :] - scan[:, 2, :]
max_cross = np.max(np.abs(cross[:, 0])) / np.max(scan[:, 0, 0])
mid_cross = cross[4] / (scan[4, 1] + scan[4, 2])
mid_ratio = scan[4, 0] / scan[2, 0]
assert max_cross < 2 * env_d
assert mid_cross[1] > 0.8


def airy_amplitude(r):
    y = 2 * np.pi * k_probe * r
    return 2 * j1(y) / y


p_mid, p_far = airy_amplitude(d / 2), airy_amplitude(d)
incoherent_ratio = 2 * p_mid**2 / (1 + p_far**2)
coherent_ratio = (2 * p_mid)**2 / (1 + p_far)**2
# finite atom size and probe angle change the ratio by a few percent
assert abs(mid_ratio[0] - incoherent_ratio) < 0.05
assert mid_ratio[1] > 1 > mid_ratio[0]

# ---------- depth and thermal motion ----------
nodes, weights = np.polynomial.hermite.hermgauss(60)
one_atom = np.sum(weights * np.exp(2j * np.pi * k_in * np.sqrt(2) * u
                                   * nodes)) / np.sqrt(np.pi)
thermal_in = np.exp(-4 * np.pi**2 * k_in**2 * u**2)
assert np.isclose(abs(one_atom)**2, thermal_in, rtol=1e-8)

kf = np.linspace(k_in, k_out, 40001)
measure = 2 * np.pi * kf * g(kf)
depth_phase = np.pi * wavelength * kf**2


def column_gamma(n, rms):
    amplitude = np.zeros(kf.size, dtype=complex)
    for j in range(n):
        amplitude += np.exp(1j * depth_phase * c * j)
    power = np.abs(amplitude)**2
    damp = np.exp(-4 * np.pi**2 * kf**2 * rms**2)
    own = simpson(measure * (n + damp * (power - n)), x=kf)
    mixed = measure * damp * power * j0(2 * np.pi * kf * d)
    real = simpson(mixed * np.cos(depth_phase * h), x=kf)
    imag = simpson(mixed * np.sin(depth_phase * h), x=kf)
    return (real + 1j * imag) / own


def depth_gamma(rms):
    damp = np.exp(-4 * np.pi**2 * kf**2 * rms**2)
    real = simpson(measure * damp * np.cos(depth_phase * c), x=kf)
    imag = simpson(measure * damp * np.sin(depth_phase * c), x=kf)
    return np.hypot(real, imag) / simpson(measure, x=kf)


orders = np.arange(1, 20)
ring_k = np.sqrt(2 * orders / (wavelength * c))
inside = (ring_k > k_in) & (ring_k < k_out)
m, km = orders[inside], ring_k[inside]
ring_limit = np.sum((-1.0)**m * g(km) * j0(2 * np.pi * km * d)) / np.sum(g(km))
long_column = column_gamma(200, 0.0)
# scattering between the rings leaves a correction of order 1/200
assert abs(long_column - ring_limit) < 0.01
offset_pair = abs(column_gamma(1, 0.0))
static_column = abs(column_gamma(n_atoms, 0.0))
thermal_column = abs(column_gamma(n_atoms, u))
depth_static, depth_thermal = depth_gamma(0.0), depth_gamma(u)
assert thermal_column < 0.5 * static_column
assert depth_static > 2 * abs(gamma_d)

# ---------- printed numbers ----------
print(f"accelerating voltage: {voltage_kv:.0f} kV")
print(f"electron wavelength: {wavelength:.6f} nm")
print(f"lattice constant (rough): {lattice:.3f} nm")
print(f"column separation d: {d:.4f} nm")
print(f"atom period along column c: {c:.4f} nm")
print(f"height offset h: {h:.4f} nm")
print(f"screening length a: {a:.5f} nm; mu: {mu:.3f} 1/nm")
print(f"probe semi-angle: {probe_mrad:.0f} mrad")
print(f"annulus: {inner_mrad:.0f} to {outer_mrad:.0f} mrad")
print(f"k_probe, k1, k2: {k_probe:.3f}, {k_in:.3f}, {k_out:.3f} 1/nm")
print(f"x1 = 2 pi k1 d: {x_in:.3f}")
print(f"thin ring at k1, J0(x1): {j0(x_in):.4f}")
print(f"thin ring envelope: {np.sqrt(2 / (np.pi * x_in)):.4f}")
print(f"annulus gamma, quadrature: {gamma_d:.5f}")
print(f"annulus gamma, two-term edge formula: {gamma_edge:.5f}")
print(f"annulus envelope E: {env_d:.5f}")
print(f"annulus gamma for uniform g: {uniform_formula:.5f}")
print("peak/envelope, d 0.1-0.2 and 0.4-0.8 nm: "
      f"{peak_ratios[0]:.3f}, {peak_ratios[1]:.3f}")
for angle in (25.0, 50.0, 75.0, 100.0):
    ki = angle * 1e-3 / wavelength
    print(f"inner {angle:.0f} mrad: gamma {gamma(d, ki):.5f}, "
          f"envelope {envelope(d, ki):.5f}")
print(f"all-angle overlap, formula: {overlap_formula:.5f}")
print(f"all-angle overlap, real space: {overlap:.5f}")
print(f"hole interference / all scattering: {hole_part:.6f}")
print(f"annulus interference / all scattering: {annulus_part:.6f}")
print(f"fraction of scattering in annulus: {annulus_fraction:.4f}")
print(f"plane-wave simulation, annulus cross term: {plane_cross:.5f}")
print(f"probe at midpoint, annulus cross term: {mid_cross[0]:.5f}")
print(f"largest annulus cross term / image peak: {max_cross:.5f}")
print(f"small detector: center {small_center:.0f} mrad, "
      f"radius {small_radius:.0f} mrad")
print(f"probe at midpoint, small-detector cross term: {mid_cross[1]:.4f}")
print(f"midpoint/column signal, annulus: {mid_ratio[0]:.4f}")
print(f"midpoint/column signal, small detector: {mid_ratio[1]:.4f}")
print(f"probe amplitude at d/2 and d: {p_mid:.4f}, {p_far:.4f}")
print(f"midpoint/column, incoherent formula: {incoherent_ratio:.4f}")
print(f"midpoint/column, coherent formula: {coherent_ratio:.4f}")
print(f"|gamma| with height offset: {offset_pair:.5f}")
print(f"depth coherence of neighbors, static: {depth_static:.4f}")
print(f"thermal displacement u (rough): {u:.4f} nm")
print(f"thermal cross factor at k1: {thermal_in:.4f}")
print(f"depth coherence of neighbors, thermal: {depth_thermal:.4f}")
for order, k_ring in zip(m, km):
    print(f"ring {order}: {k_ring * wavelength * 1e3:.1f} mrad")
print(f"lateral gamma, ring limit: {ring_limit:.4f}")
print(f"lateral gamma, 200 static atoms: {long_column.real:.4f}")
print(f"|gamma|, {n_atoms} static atoms: {static_column:.4f}")
print(f"|gamma|, {n_atoms} vibrating atoms: {thermal_column:.5f}")
print(f"length of {n_atoms}-atom column: {n_atoms * c:.2f} nm")
print(f"depth of focus scale: {wavelength / (probe_mrad * 1e-3)**2:.1f} nm")
print(f"one-atom phase at r = u: {strength * k0(u / a):.3f} rad")
print(f"{n_atoms}-atom phase at r = u: "
      f"{n_atoms * strength * k0(u / a):.2f} rad")
print("tests ok")
```

Printed output:

```
accelerating voltage: 200 kV
electron wavelength: 0.002508 nm
lattice constant (rough): 0.543 nm
column separation d: 0.1358 nm
atom period along column c: 0.3840 nm
height offset h: 0.1920 nm
screening length a: 0.01944 nm; mu: 8.188 1/nm
probe semi-angle: 12 mrad
annulus: 75 to 180 mrad
k_probe, k1, k2: 4.785, 29.905, 71.772 1/nm
x1 = 2 pi k1 d: 25.507
thin ring at k1, J0(x1): 0.1445
thin ring envelope: 0.1580
annulus gamma, quadrature: 0.00671
annulus gamma, two-term edge formula: 0.00687
annulus envelope E: 0.01413
annulus gamma for uniform g: -0.00174
peak/envelope, d 0.1-0.2 and 0.4-0.8 nm: 1.043, 1.051
inner 25 mrad: gamma -0.03601, envelope 0.03970
inner 50 mrad: gamma 0.00671, envelope 0.02138
inner 75 mrad: gamma 0.00671, envelope 0.01413
inner 100 mrad: gamma -0.01209, envelope 0.01131
all-angle overlap, formula: 0.00323
all-angle overlap, real space: 0.00324
hole interference / all scattering: 0.002820
annulus interference / all scattering: 0.000382
fraction of scattering in annulus: 0.0569
plane-wave simulation, annulus cross term: 0.00692
probe at midpoint, annulus cross term: 0.01090
largest annulus cross term / image peak: 0.00697
small detector: center 78 mrad, radius 2 mrad
probe at midpoint, small-detector cross term: 0.9377
midpoint/column signal, annulus: 0.6463
midpoint/column signal, small detector: 1.3375
probe amplitude at d/2 and d: 0.5624, -0.0472
midpoint/column, incoherent formula: 0.6311
midpoint/column, coherent formula: 1.3936
|gamma| with height offset: 0.00696
depth coherence of neighbors, static: 0.3253
thermal displacement u (rough): 0.0075 nm
thermal cross factor at k1: 0.1372
depth coherence of neighbors, thermal: 0.0341
ring 1: 114.3 mrad
ring 2: 161.6 mrad
lateral gamma, ring limit: -0.1100
lateral gamma, 200 static atoms: -0.1083
|gamma|, 10 static atoms: 0.0761
|gamma|, 10 vibrating atoms: 0.00047
length of 10-atom column: 3.84 nm
depth of focus scale: 17.4 nm
one-atom phase at r = u: 0.337 rad
10-atom phase at r = u: 3.37 rad
tests ok
```
